# Grid convergence of the polar band-edge shift with and without phonon frequency: verification in Python

```python
# Allen-Heine-Cardona (Fan) shift at the minimum of a band coupled to an LO phonon. Hartree units.
# Simple cubic lattice a, N^3 q-grid, L=N a, Q^2=(4/a^2) sum_i sin^2(q_i a/2), band eps=Q^2/2m,
# |g|^2=2 pi w/(es Q^2 L^3), 1/es=1/eps_inf-1/eps_0, F_N(z)=sum'_q |g|^2/(z-eps_q) (q=0 omitted).
# alpha=sqrt(m/2w)/es, C=4 pi m w a/es, s=-2 m a^2 z, Z(p)=Epstein zeta of the grid, aM=-Z(2)/pi,
# G(s)=zone average of 1/(a^2 Q^2+s), c0=finite part of the zone average of 1/(a^2 Q^2)^2.
# Under test: adiabatic      F_N(0)  = -C [Z(4) N/(16 pi^4) + c0 + O(1/N)]   (diverges)
#             non-adiabatic  F_N(-w) = F_inf + aM/(2 es L) + O(N^-3),  F_inf -> -alpha w
#             continuum      F(z)    = -alpha w sqrt(w/(-z));  shift = (n+1)F(-w)+n F(w+i eta)
import numpy as np
from numpy import pi
from scipy.integrate import quad
from scipy.special import i0e, j0, gamma
from scipy.constants import physical_constants as pc

meV = 1e3*pc['Hartree energy in eV'][0]
kB = pc['kelvin-hartree relationship'][0]
a, m0, w0, eps_inf, eps_0, T = 8.0, 0.2, 0.002, 5.0, 10.0, 300.0
ies = 1/eps_inf - 1/eps_0
alpha = ies*np.sqrt(m0/(2*w0)); kappa = np.sqrt(2*m0*w0); C = 4*pi*m0*w0*a*ies
aw = alpha*w0; nB = 1/np.expm1(w0/(kB*T))
rel = lambda x, y: abs(x-y)/abs(y)

def epstein(p, shifted):
    n = np.arange(-9, 9)
    th3 = lambda t: np.exp(-pi*n**2*t).sum()
    th2 = lambda t: np.exp(-pi*(n+.5)**2*t).sum()
    th4 = lambda t: ((1-2*(n % 2))*np.exp(-pi*n**2*t)).sum()
    if shifted:
        f, c = (lambda t: t**(p/2-1)*th2(t)**3 + t**((1-p)/2)*(th4(t)**3-1)), 2/(p-3)
    else:
        f, c = (lambda t: (t**(p/2-1)+t**((1-p)/2))*(th3(t)**3-1)), 2/(p-3)-2/p
    return (c+quad(f, 1, 30, epsabs=1e-13, epsrel=1e-12, limit=200)[0])*pi**(p/2)/gamma(p/2)
Z4, Z2, Z4s, Z2s = epstein(4, False), epstein(2, False), epstein(4, True), epstein(2, True)
aM = -Z2/pi

# Z(4) from damped direct sums; exact finite-cell identity for the parabolic band
k = np.arange(-40, 41.)
r2 = (k[:, None, None]**2+k[None, :, None]**2+k[None, None, :]**2).ravel()
r2 = r2[(r2 > 0) & (r2 <= 1600)]
ks = k[:-1]+.5
r2s = (ks[:, None, None]**2+ks[None, :, None]**2+ks[None, None, :]**2).ravel()
assert rel((np.exp(-r2**2/1e4)/r2**2).sum()+4*pi*gamma(.75)/10-1e-4, Z4) < 1e-9
assert rel((np.exp(-r2s**2/1e4)/r2s**2).sum()+4*pi*gamma(.75)/10, Z4s) < 1e-9
for x in (2.0, 5.0):   # x = kappa L
    b2 = (x/2/pi)**2
    recip = Z4 - b2*((1/(r2**2*(r2+b2))).sum()+4*pi/(3*40.**3))
    images = (np.exp(-x*np.sqrt(r2))/np.sqrt(r2)).sum()
    assert abs(x*x/(4*pi**3)*recip-(x-aM+4*pi/x**2-images)) < 1e-6

def fan(N, z, m=m0, w=w0, shifted=False, polar=True):
    """grid sum from the definition, even N, reduced by q_i -> -q_i"""
    j = np.arange(N//2)+.5 if shifted else np.arange(N//2+1.)
    wt = np.full(len(j), 2.)
    if not shifted: wt[0] = wt[-1] = 1.
    c = 4*np.sin(pi*j/N)**2/a**2
    tot = 0.
    for i in range(len(j)):
        Q2 = c[i]+c[:, None]+c[None, :]; W = wt[i]*np.outer(wt, wt)
        if i == 0 and not shifted: Q2[0, 0], W[0, 0] = 1., 0.
        g2 = 2*pi*w*ies/(Q2*(N*a)**3) if polar else w*w/N**3
        tot = tot+(W*g2/(z-Q2/(2*m))).sum()
    return tot

def supercell(N):
    """site Hamiltonian, band energies, couplings, real phonon patterns cos+sin"""
    S = np.roll(np.eye(N), 1, 0); h = (2*np.eye(N)-S-S.T)/(2*m0*a*a); I = np.eye(N)
    H0 = np.kron(np.kron(h, I), I)+np.kron(np.kron(I, h), I)+np.kron(np.kron(I, I), h)
    R = np.indices((N, N, N)).reshape(3, -1).T
    th = 2*pi*R[1:]/N; Q2 = (4*np.sin(th/2)**2).sum(1)/a**2
    ph = th @ R.T
    return H0, Q2/(2*m0), np.sqrt(2*pi*w0*ies/(Q2*(N*a)**3)), np.cos(ph)+np.sin(ph)

# adiabatic sum = half the frozen-phonon curvature (unit variance per real mode at T=0)
H0, ek, g, pat = supercell(4); h = 0.1; E0 = np.linalg.eigvalsh(H0)[0]
frozen = sum(np.linalg.eigvalsh(H0+np.diag(sg*h*g[j]*pat[j]))[0]-E0
             for j in range(len(g)) for sg in (1, -1))/(2*h*h)
assert rel(frozen, fan(4, 0.)) < 1e-4
# non-adiabatic sum = weak-coupling ground state with quantum phonons
H0, ek, g, pat = supercell(3); d = 27; gam = 0.1
H = np.kron(np.eye(d), H0)+w0*np.diag(np.r_[np.zeros(d), np.ones(d*(d-1))])
for j in range(d-1):
    blk = slice(d*(j+1), d*(j+2))
    H[:d, blk] = H[blk, :d] = np.diag(gam*g[j]*pat[j])
Eq = np.linalg.eigvalsh(H)[0]/gam**2
assert rel(Eq, (g**2/(-w0-ek)).sum()) < 1e-4 and rel(Eq, (g**2/(-ek)).sum()) > 5e-3
# occupation factors n+1 and n: two electron levels, one oscillator
e1, g1, nq = 0.0031, 2e-6, 2
b = np.diag(np.sqrt(np.arange(1., 12)), 1)
Hs = (np.kron(np.diag([0, e1]), np.eye(12))+w0*np.kron(np.eye(2), b.T@b)
      + g1*np.kron(np.array([[0., 1], [1, 0]]), b+b.T))
ev, U = np.linalg.eigh(Hs)
assert rel(ev[np.argmax(abs(U[nq]))]-nq*w0, g1**2*((nq+1)/(-e1-w0)+nq/(-e1+w0))) < 1e-3

# infinite-grid references from Bessel integrals
du = 0.05; t = np.exp(np.arange(-70, 70, du)); B = i0e(2*t)**3; Bfree = (4*pi*t)**-1.5
G0 = (B*t).sum()*du
xx = 2*np.maximum(t, 1e5)
dB = np.where(t < 1e5, B-Bfree,
              Bfree*np.expm1(3*np.log1p(1/(8*xx)+9/(128*xx**2)+225/(3072*xx**3))))
c0 = (dB*t*t).sum()*du
def G_osc(s):
    xg, wg = np.polynomial.legendre.leggauss(20)
    tt = np.arange(0, 35/abs(s.imag))[:, None]+(xg+1)/2
    return 1j*(wg/2*np.exp(-1j*(s+6)*tt)*j0(2*tt)**3).sum()
st = 0.05-0.05j
assert abs(G_osc(st)-(np.exp(-st*np.minimum(t, 1e5))*B*t).sum()*du) < 1e-10
def F_inf(z, m=m0, w=w0):
    s = -2*m*a*a*z
    D = G0-G_osc(s) if np.iscomplexobj(z) else (-np.expm1(-s*t)*B*t).sum()*du
    return -4*pi*m*w*a*ies*D/s
def grid_error(N, z, shifted=False):
    s = -2*m0*a*a*z
    return -(C/s)*(Z2s/(4*pi*pi*N) if shifted else Z2/(4*pi*pi*N)+1/(s*N**3))
F_cont = lambda z: -aw*np.sqrt(w0/(-z+0j))

# adiabatic divergence: slope and constant, both grids
ad = {sh: {N: fan(N, 0., shifted=sh) for N in (128, 256)} for sh in (False, True)}
for sh, Z in ((False, Z4), (True, Z4s)):
    assert rel((ad[sh][256]-ad[sh][128])/128, -m0*w0*a*ies*Z/(4*pi**3)) < 1e-3
    res = {N: -ad[sh][N]/C-Z*N/(16*pi**4) for N in (128, 256)}
    assert abs(2*res[256]-res[128]-c0) < 1e-5
# control: constant coupling converges
assert rel(fan(128, 0., polar=False), -w0**2*2*m0*a*a*(G0+Z2/(4*pi*pi*128))) < 1e-5
# non-adiabatic convergence; 1/N coefficient independent of m and w
Fem = F_inf(-w0)
for N in (64, 128):
    for sh in (False, True):
        assert rel(fan(N, -w0, shifted=sh)-grid_error(N, -w0, sh), Fem) < 1e-4
for m, w in ((m0, w0), (1.0, 0.001)):
    assert rel(256*(fan(256, -w, m, w)-F_inf(-w, m, w)), aM*ies/(2*a)) < 3e-3
assert rel(fan(4, -w0), fan(4, 0.)) < 0.03      # coarse grids hide the difference
# continuum formula by quadrature, principal value, small-s expansion, broadened grids
eta = w0/4; deltas = (2*w0, w0/2, w0/8)
for z in [complex(-w0), w0+1j*eta]+[1j*dl for dl in deltas]:
    f = lambda x: 1/(z/w0-x*x)
    val = sum(c*quad(lambda x: p(f(x)), lo, hi, limit=200)[0]
              for c, p in ((1, np.real), (1j, np.imag)) for lo, hi in ((0, 1), (1, 3), (3, np.inf)))
    assert rel(kappa*ies/pi*val, F_cont(z)) < 1e-6
pv = (quad(lambda x: -1/(x+1), 0, 3, weight='cauchy', wvar=1.)[0]
      + quad(lambda x: 1/(1-x*x), 3, np.inf)[0])
assert abs(pv) < 1e-7
for z in [-w0, -w0/100, w0+1j*eta]+[1j*dl for dl in deltas]:
    s = -2*m0*a*a*z; rs = np.sqrt(s+0j)
    assert abs(-F_inf(z)/C-(1/(4*pi*rs)+c0-rs/(32*pi))) < 0.02*abs(s)
for z, N in [(w0+1j*eta, 384)]+[(1j*dl, 256) for dl in deltas]:
    assert rel(fan(N, z)-grid_error(N, z), F_inf(z)) < 1e-5
Ns = range(100, 130, 2)
absn = [fan(N, w0)-grid_error(N, w0) for N in Ns]
emis = [fan(N, -w0)-grid_error(N, -w0) for N in Ns]
assert np.ptp(absn) > aw and np.ptp(emis) < 1e-4*aw

print(f"a = {a} bohr, m = {m0} m_e, w = {w0} Ha, eps_inf = {eps_inf}, eps_0 = {eps_0}")
print(f"1/eps* = {ies:.4f}, alpha = {alpha:.5f}, kappa = {kappa:.6f} 1/bohr")
print(f"s(-w) = {(kappa*a)**2:.5f}, 2pi/(kappa a) = {2*pi/(kappa*a):.2f}, C = {C:.6e} Ha")
print(f"Gamma grid: Z(4) = {Z4:.6f}, Z(2) = {Z2:.6f}, aM = {aM:.6f}")
print(f"shifted grid: Z(4) = {Z4s:.6f}, Z(2) = {Z2s:.6f}, -Z(2)/pi = {-Z2s/pi:.6f}")
print(f"G(0) = {G0:.7f}, c0 = {c0:.7f}, -C c0 = {-C*c0:.5e} Ha")
print(f"N=4 frozen phonon {frozen:.6e} Ha, grid sum {fan(4, 0.):.6e} Ha")
print(f"N=3 quantum phonon {Eq:.6e} Ha, sum {(g**2/(-w0-ek)).sum():.6e} Ha")
print(f"N=3 adiabatic sum {(g**2/(-ek)).sum():.6e} Ha")
slope = -C*Z4/(16*pi**4)
print(f"adiabatic slope, Gamma = {slope:.5e} Ha = {slope*meV:.4f} meV per division")
print(f"  measured N=128..256  = {(ad[False][256]-ad[False][128])/128:.5e} Ha")
print(f"adiabatic slope, shifted = {-C*Z4s/(16*pi**4):.5e} Ha per division")
print(f"  measured N=128..256  = {(ad[True][256]-ad[True][128])/128:.5e} Ha")
print(f"continuum -alpha w = {-aw:.6e} Ha = {-aw*meV:.3f} meV")
print(f"lattice F_inf(-w) = {Fem:.6e} Ha = {Fem*meV:.3f} meV")
print(f"1/N coefficient aM/(2 eps* a) = {aM*ies/(2*a):.6e} Ha")
print("   N  adiabatic    adiab.shift  non-adiab.   minus 1/N    minus 1/N,1/N^3 (Ha)")
for N in (4, 8, 16, 32, 64, 128, 256):
    fn = fan(N, -w0)
    print(f"{N:4d} {fan(N, 0.):.5e} {fan(N, 0., shifted=True):.5e} {fn:.5e} "
          f"{fn-aM*ies/(2*a*N):.5e} {fn-grid_error(N, -w0):.5e}")
print(f"adiabatic line crosses F_inf at N = {(Fem+C*c0)/slope:.1f}")
print(f"N for 1% without correction = {aM*ies/(2*a)/(0.01*abs(Fem)):.0f}")
for N in (32, 128):
    print(f"control |g|^2 = w^2/N^3, N={N}: {fan(N, 0., polar=False):.5e} Ha")
print(f"control limit: {-w0**2*2*m0*a*a*G0:.5e} Ha")
for dl in deltas:
    print(f"delta/w = {dl/w0:.3f}: Re F lattice {F_inf(1j*dl).real:.5e} Ha, "
          f"continuum {F_cont(1j*dl).real:.5e} Ha")
print(f"absorption eta=0, N=100..128: min {min(absn):.3e} Ha, max {max(absn):.3e} Ha")
print(f"corrected emission spread, same N: {np.ptp(emis):.1e} Ha")
Fab = F_inf(w0+1j*eta); Fg = fan(384, w0+1j*eta)-grid_error(384, w0+1j*eta)
print(f"eta = {eta:.1e} Ha, Re sqrt(s) = {np.sqrt(-2*m0*a*a*(w0+1j*eta)).real:.5f}")
print(f"absorption N=384 corrected: Re {Fg.real:.5e} Ha, Im {Fg.imag:.5e} Ha")
print(f"absorption lattice limit:   Re {Fab.real:.5e} Ha, Im {Fab.imag:.5e} Ha")
Fc = F_cont(w0+1j*eta)
print(f"absorption continuum:       Re {Fc.real:.5e} Ha, Im {Fc.imag:.5e} Ha")
print(f"T = {T} K, kT = {kB*T:.5e} Ha, n = {nB:.5f}, 2n+1 = {2*nB+1:.5f}")
print(f"adiabatic slope at T = {(2*nB+1)*slope:.5e} Ha per division")
print(f"continuum eta->0: Re = {-(nB+1)*aw:.5e} Ha = {-(nB+1)*aw*meV:.3f} meV")
print(f"continuum eta->0: Im = {-nB*aw:.5e} Ha")
tot = (nB+1)*Fem+nB*Fab
print(f"lattice, finite eta: Re = {tot.real:.5e} Ha = {tot.real*meV:.3f} meV")
print(f"lattice, finite eta: Im = {tot.imag:.5e} Ha")
print("done: every assertion held")
```

Running it gives:

```
a = 8.0 bohr, m = 0.2 m_e, w = 0.002 Ha, eps_inf = 5.0, eps_0 = 10.0
1/eps* = 0.1000, alpha = 0.70711, kappa = 0.028284 1/bohr
s(-w) = 0.05120, 2pi/(kappa a) = 27.77, C = 4.021239e-03 Ha
Gamma grid: Z(4) = 16.532316, Z(2) = -8.913633, aM = 2.837297
shifted grid: Z(4) = 23.714300, Z(2) = -5.490136, -Z(2)/pi = 1.747565
G(0) = 0.2527310, c0 = 0.0121642, -C c0 = -4.89150e-05 Ha
N=4 frozen phonon -2.069915e-04 Ha, grid sum -2.069917e-04 Ha
N=3 quantum phonon -1.614733e-04 Ha, sum -1.614750e-04 Ha
N=3 adiabatic sum -1.636444e-04 Ha
adiabatic slope, Gamma = -4.26554e-05 Ha = -1.1607 meV per division
  measured N=128..256  = -4.26573e-05 Ha
adiabatic slope, shifted = -6.11858e-05 Ha per division
  measured N=128..256  = -6.11888e-05 Ha
continuum -alpha w = -1.414214e-03 Ha = -38.483 meV
lattice F_inf(-w) = -1.453969e-03 Ha = -39.565 meV
1/N coefficient aM/(2 eps* a) = 1.773311e-02 Ha
   N  adiabatic    adiab.shift  non-adiab.   minus 1/N    minus 1/N,1/N^3 (Ha)
   4 -2.06992e-04 -2.66691e-04 -2.03485e-04 -4.63676e-03 1.93317e-02
   8 -3.82635e-04 -5.25942e-04 -3.66059e-04 -2.58270e-03 4.13358e-04
  16 -7.27530e-04 -1.02175e-03 -6.31430e-04 -1.73975e-03 -1.36524e-03
  32 -1.41194e-03 -2.00380e-03 -9.45809e-04 -1.49997e-03 -1.45315e-03
  64 -2.77789e-03 -3.96328e-03 -1.18275e-03 -1.45983e-03 -1.45398e-03
 128 -5.50832e-03 -7.87993e-03 -1.31616e-03 -1.45470e-03 -1.45397e-03
 256 -1.09685e-02 -1.57121e-02 -1.38479e-03 -1.45406e-03 -1.45397e-03
adiabatic line crosses F_inf at N = 32.9
N for 1% without correction = 1220
control |g|^2 = w^2/N^3, N=32: -2.51573e-05 Ha
control |g|^2 = w^2/N^3, N=128: -2.56990e-05 Ha
control limit: -2.58797e-05 Ha
delta/w = 2.000: Re F lattice -7.46843e-04 Ha, continuum -7.07107e-04 Ha
delta/w = 0.500: Re F lattice -1.45859e-03 Ha, continuum -1.41421e-03 Ha
delta/w = 0.125: Re F lattice -2.87508e-03 Ha, continuum -2.82843e-03 Ha
absorption eta=0, N=100..128: min -6.723e-01 Ha, max 4.823e-01 Ha
corrected emission spread, same N: 1.8e-09 Ha
eta = 5.0e-04 Ha, Re sqrt(s) = 0.02807
absorption N=384 corrected: Re -2.18137e-04 Ha, Im -1.39173e-03 Ha
absorption lattice limit:   Re -2.18135e-04 Ha, Im -1.39173e-03 Ha
absorption continuum:       Re -1.70194e-04 Ha, Im -1.38250e-03 Ha
T = 300.0 K, kT = 9.50043e-04 Ha, n = 0.13873, 2n+1 = 1.27745
adiabatic slope at T = -5.44902e-05 Ha per division
continuum eta->0: Re = -1.61040e-03 Ha = -43.821 meV
continuum eta->0: Im = -1.96188e-04 Ha
lattice, finite eta: Re = -1.68593e-03 Ha = -45.877 meV
lattice, finite eta: Im = -1.93069e-04 Ha
done: every assertion held
```
